# Nonparallelity errors of four methods for symmetric water stretching

## Problem

The two O–H bonds of water are stretched together at a fixed angle of 104.5 degrees, to $R=R_e$, $1.5R_e$ and $2R_e$. Here $R_e=0.96$ Å is a rounded value near the equilibrium length, not a minimum computed in the basis used. For a method $m$, define the signed error relative to full CI,

$$
\Delta_m(R)=E_m(R)-E_{\rm FCI}(R),
$$

and the nonparallelity error

$$
{\rm NPE}_m=\max_R\Delta_m(R)-\min_R\Delta_m(R).
$$

Find the NPE of CISD, CCSD(T), CASSCF and MRCISD in the 6-31G basis, and explain what controls it.

The NPE measures errors in energy differences. For two geometries $a$ and $b$,

$$
[E_m(a)-E_m(b)]-[E_{\rm FCI}(a)-E_{\rm FCI}(b)]=\Delta_m(a)-\Delta_m(b),
$$

and the largest magnitude of the right side over all pairs is ${\rm NPE}_m$. A constant error cancels. Three points give a lower bound to the NPE of the whole curve.

The oxygen 1s orbital is frozen in its RHF form in every correlated method, which leaves 8 electrons in 12 orbitals. "Full CI" means the lowest totally symmetric singlet in that space. It leaves out core correlation, relativity and everything a larger basis would add.

## First estimate by scaling

Take $N$ independent electron pairs. Each has a reference state at energy zero and one doubly excited state at energy $\delta>0$, coupled by a real matrix element $v$. CISD allows at most one pair to be excited. With coefficient 1 for the reference and $x$ for each double, projecting the Schrödinger equation on the reference and on one double gives

$$
E=Nvx,\qquad v+\delta x=Ex .
$$

The second equation gives $x=v/(E-\delta)$. Inserting this in the first gives $E^2-\delta E-Nv^2=0$, whose lower root is

$$
E_{\rm CISD}=\frac{\delta}{2}\left[1-\sqrt{1+4y}\right],\qquad y=\frac{Nv^2}{\delta^2}.
$$

For small $y$, $\sqrt{1+4y}=1+2y-2y^2+4y^3-\dots$, so

$$
E_{\rm CISD}=-\frac{Nv^2}{\delta}+\frac{N^2v^4}{\delta^3}-\frac{2N^3v^6}{\delta^5}+\dots
$$

The true energy is $N$ times the result for one pair, because the pairs are independent. Subtracting it leaves

$$
\Delta_{\rm CISD}=\frac{N(N-1)v^4}{\delta^3}-\frac{2N(N^2-1)v^6}{\delta^5}+\dots
$$

The factor $N(N-1)$ is the size-consistency error: it vanishes for one pair and, as long as $y$ is small, grows roughly as the square of the number of pairs.

Now assume that $v$ stays fixed during the stretch and that $\delta$ is proportional to the RHF gap between the highest occupied and lowest virtual orbital. This gap falls from 0.7044 to 0.3966 hartree between $R_e$ and $2R_e$, a ratio of 1.776. It is a crude measure: the highest occupied orbital is the $b_1$ lone pair at $R_e$ but the $a_1$ bonding orbital at $2R_e$, so the two values refer to different pairs of orbitals. At leading order the CISD error should grow by $1.776^3=5.60$. Starting from the computed error at $R_e$, 6.8 millihartree, the estimate is

$$
\Delta_{\rm CISD}(2R_e)\approx 5.60\times6.8=38,\qquad
{\rm NPE}_{\rm CISD}\approx38-7=31\ \text{millihartree}.
$$

CCSD(T) with an RHF reference is constructed to be complete through fourth order in the fluctuation potential. That property is taken as given here and serves this estimate alone. A fifth-order energy has four denominators, so its error should grow by $1.776^4=9.95$. From 0.527 millihartree at $R_e$ this gives 5.2 at $2R_e$, and an NPE near 4.7 millihartree. The sign is assumed to persist.

CASSCF and MRCISD treat the closing gap inside their active space. What they omit involves higher orbitals. If the couplings and energies of those excitations did not change with $R$, both errors would be constant and both NPEs zero.

## Exact solution

### The spaces

CISD keeps determinants with at most two electrons outside the four correlated occupied RHF orbitals. CASSCF distributes 8 electrons over 6 valence orbitals in all ways and optimizes these orbitals. The search starts from the four occupied orbitals and the two lowest virtual ones; the converged solution has not been proved to be the global minimum.

MRCISD, in uncontracted form and with the CASSCF orbitals, keeps every determinant with at most two electrons in the remaining six external orbitals. Moving those electrons back into empty active spin orbitals of the same spin produces a CAS determinant. Each kept determinant is therefore at most a double excitation from some CAS determinant, of any spatial symmetry; an MRCISD built on totally symmetric references alone would be slightly smaller (6001 instead of 6223 totally symmetric determinants). The space has 24975 determinants, against 245025 for full CI.

The CAS lies inside the MRCISD space, which lies inside the full CI space. The variational principle then gives

$$
E_{\rm FCI}\le E_{\rm MRCISD}\le E_{\rm CASSCF},\qquad E_{\rm FCI}\le E_{\rm CISD}.
$$

CCSD(T) is not variational, so its error may have either sign.

### Energies and errors

At $2R_e$, for example,

$$
\Delta_{\rm CISD}=-75.825292-(-75.878879)=0.0536\ \text{hartree}.
$$

All errors, in millihartree, are:

| $R/R_e$ | CISD | CCSD(T) | CASSCF | MRCISD |
|---|---:|---:|---:|---:|
| 1.0 | 6.8 | 0.53 | 80.8 | 1.46 |
| 1.5 | 19.8 | 1.10 | 76.6 | 1.58 |
| 2.0 | 53.6 | −5.04 | 67.7 | 1.48 |

The largest minus the smallest entry in each column gives

$$
\begin{aligned}
{\rm NPE}_{\rm CISD}&=53.6-6.8=46.8\ \text{millihartree}\quad(29.4\ \text{kcal/mol}),\\
{\rm NPE}_{\rm CCSD(T)}&=1.10-(-5.04)=6.14\ \text{millihartree}\quad(3.9\ \text{kcal/mol}),\\
{\rm NPE}_{\rm CASSCF}&=80.8-67.7=13.1\ \text{millihartree}\quad(8.2\ \text{kcal/mol}),\\
{\rm NPE}_{\rm MRCISD}&=1.58-1.46=0.12\ \text{millihartree}\quad(0.07\ \text{kcal/mol}).
\end{aligned}
$$

A small error and a small NPE are different properties. CISD lies closer to full CI than CASSCF at all three points, yet its NPE is more than three times as large. At $R_e$, CCSD(T) has a smaller error than MRCISD, but its NPE is about fifty times larger. The maximum of the signed CCSD(T) error lies at the middle point, so comparing the end points alone would give 5.57 instead of 6.14 millihartree.

### What controls the variational errors

Let $\Psi$ be the normalized, real full CI state with energy $E$. Let $P$ project on the determinants a method keeps, and let $Q=1-P$. Since $(H-E)\Psi=0$,

$$
(H-E)P\Psi=-(H-E)Q\Psi .
$$

Taking the scalar product with $P\Psi$, and then with $Q\Psi$, gives

$$
\begin{aligned}
\langle P\Psi|H-E|P\Psi\rangle&=-\langle P\Psi|H-E|Q\Psi\rangle,\\
\langle Q\Psi|H-E|P\Psi\rangle&=-\langle Q\Psi|H-E|Q\Psi\rangle .
\end{aligned}
$$

The two mixed elements are equal because $H$ is real and symmetric. Hence

$$
\langle P\Psi|H-E|P\Psi\rangle=\langle Q\Psi|H-E|Q\Psi\rangle .
$$

Let $w=\langle Q\Psi|Q\Psi\rangle$ be the omitted weight, so that $P\Psi$ has squared norm $1-w$, assumed nonzero. The method finds the lowest energy in its space, which cannot exceed that of the trial state $P\Psi$. Therefore

$$
0\le\Delta\le B,\qquad B=\frac{w\,\bar\epsilon}{1-w},\qquad
\bar\epsilon=\frac{\langle Q\Psi|H-E|Q\Psi\rangle}{w}.
$$

Here $\bar\epsilon$ is the mean energy of the omitted part above $E$. For CASSCF and MRCISD the argument is applied in the optimized CASSCF orbitals.

For CISD, $B$ rises from 7.2 to 64.8 millihartree between $R_e$ and $2R_e$. The omitted weight rises from 0.00125 to 0.0426, a factor of 34. Solving for the mean energy, $\bar\epsilon=B(1-w)/w$, gives

$$
\bar\epsilon(R_e)=\frac{7.174\times0.99875}{0.001249}\approx5740,\qquad
\bar\epsilon(2R_e)=\frac{64.764\times0.95742}{0.042581}\approx1460
$$

in millihartree. The omitted part becomes much heavier and lower in energy, and the weight wins. Over the same range the weight of the RHF determinant in full CI falls from 0.955 to 0.623, so excitations counted from that determinant become a poor way to select the space.

For MRCISD the omitted weight stays between 0.00025 and 0.00027, and $B$ stays between 1.50 and 1.62 millihartree. The bound lies within about 3 percent of the actual error at each geometry. The omitted weight varies by about 11 percent, but it is so small that the error changes by only 0.12 millihartree. MRCISD is still not size-consistent: its limit of two external electrons applies to the whole system. The small NPE found here therefore does not carry over automatically to a system with more correlated pairs.

For CASSCF, $w$ falls from 0.0251 to 0.0234 between the end points, while $\bar\epsilon$ falls from about 3.16 to 2.88 hartree. Both changes lower the bound, which lies within 2 percent of the actual error at each geometry.

### Why CCSD(T) changes sign

CCSD alone has errors of 1.52, 5.57 and 9.84 millihartree. The triples correction added to it is

$$
E_{(T)}=\frac1{36}\sum_{ijkabc}\frac{W^c(W^c+W^d)}{D},\qquad
D=\varepsilon_i+\varepsilon_j+\varepsilon_k-\varepsilon_a-\varepsilon_b-\varepsilon_c ,
$$

with occupied spin orbitals $i,j,k$ and virtual ones $a,b,c$. The numerators depend on these six labels and are built from the CCSD amplitudes $t$ and antisymmetrized integrals:

$$
W^c=\mathcal P\Big[\sum_e t_{jk}^{ae}\langle ei||bc\rangle-\sum_m t_{im}^{bc}\langle ma||jk\rangle\Big],\qquad
W^d=\mathcal P\big[t_i^a\langle jk||bc\rangle\big].
$$

The operator $\mathcal P$ subtracts the terms with $i$ exchanged with $j$ and with $k$, and then does the same for $a$ with $b$ and with $c$.

At $2R_e$ the correction is −14.88 millihartree, and $9.84-14.88=-5.04$. From $R_e$ to $2R_e$ the CCSD error grows by a factor of 6.5, but the correction grows by a factor of 15. It therefore overshoots.

The direct effect of small denominators can be probed with a uniform shift. Raise all virtual levels by $0.7044-0.3966=0.3078$ hartree, which restores the gap found at $R_e$, and keep the numerators unchanged. Each $D$ then becomes more negative by three times this shift. The correction changes from −14.88 to −11.68 millihartree, and the total error would be $9.84-11.68=-1.84$ millihartree. The reduced gap in the explicit denominators thus accounts for 3.2 millihartree of the overshoot, but removing it does not remove the overshoot. Most of the growth remains when this gap is restored. The figure of 3.2 millihartree is tied to this choice of shift: the gaps between the highest occupied and lowest virtual orbitals of $a_1$ and of $b_2$ symmetry fell by about 0.37 and 0.57 hartree and are not fully restored by it.

## Comparison

| Method | Estimated NPE | Computed NPE |
|---|---:|---:|
| CISD | 31 | 46.8 |
| CCSD(T) | 4.7 | 6.14 |
| CASSCF | 0 | 13.1 |
| MRCISD | 0 | 0.12 |

All values are in millihartree.

For CISD the scaling law gives the right order of magnitude but too slow a growth: a factor of 5.6 instead of 7.9. The next term of the pair model has a negative sign and gains relative weight as $\delta$ shrinks, so it would slow the growth further. Within the model, the discrepancy must therefore come from the assumptions of a fixed $v$ and of $\delta$ proportional to the orbital gap. The choice of gap matters by itself: the gaps between the highest occupied and lowest virtual orbitals of the same symmetry shrink by factors of about 1.9 ($a_1$) and 2.3 ($b_2$), whose cubes, about 7 and 12, bracket 7.9.

For CCSD(T) the similar size is misleading. The estimate predicts +5.2 millihartree at $2R_e$, while the computed error is −5.0. A single power law cannot describe a difference between two large contributions that grow at different rates.

For the multireference methods, the assumption of a constant error holds only roughly. The CASSCF error varies by about 16 percent of its value at $R_e$ and the MRCISD error by about 8 percent. The much smaller NPE of MRCISD comes mainly from an error that is about fifty times smaller. CASSCF omits the external correlation altogether, so any change in it enters the error directly. MRCISD recovers most of it, so only the change in a small remainder enters its NPE.

These results hold for this basis and these three geometries; they do not settle the behaviour beyond $2R_e$. The numbers are not converged in the basis: in cc-pVDZ the triples correction goes from −3.05 to −22.7 millihartree, a factor of 7.5 instead of 15, and $E_{\rm CISD}-E_{\rm CCSD(T)}$ at $R_e$ is 11.1 instead of 6.3 millihartree. The numerical check below gives the energies, weights and bounds used here.

## Computed results

```
H2O, 6-31G: R_e = 0.96 angstrom, angle = 104.5 degrees
Basis functions: 13, correlated orbitals: 12
Determinants (all symmetries): full CI 245025, MRCISD 24975
Determinants (all symmetries): CISD 1425, CAS 225
R = 1.0 R_e = 0.96 angstrom: E(full CI) = -76.120140 hartree
  RHF: E = -75.983940 hartree, error = 136.200 millihartree
  CISD: E = -76.113356 hartree, error = 6.784 millihartree
  CCSD: E = -76.118621 hartree, error = 1.519 millihartree
  CCSD(T): E = -76.119613 hartree, error = 0.527 millihartree
  CASSCF: E = -76.039327 hartree, error = 80.813 millihartree
  MRCISD: E = -76.118681 hartree, error = 1.459 millihartree
  weight of RHF determinant in full CI = 0.9549
  CISD: omitted weight = 0.001249, error bound = 7.174 millihartree
  CASSCF: omitted weight = 0.025116, error bound = 81.445 millihartree
  MRCISD: omitted weight = 0.000247, error bound = 1.501 millihartree
  RHF orbital gap = 0.7044 hartree
  (T) energy = -0.992 millihartree; with gap of R_e = -0.992 millihartree
R = 1.5 R_e = 1.44 angstrom: E(full CI) = -75.990641 hartree
  RHF: E = -75.794504 hartree, error = 196.138 millihartree
  CISD: E = -75.970821 hartree, error = 19.820 millihartree
  CCSD: E = -75.985068 hartree, error = 5.574 millihartree
  CCSD(T): E = -75.989543 hartree, error = 1.098 millihartree
  CASSCF: E = -75.914081 hartree, error = 76.560 millihartree
  MRCISD: E = -75.989065 hartree, error = 1.577 millihartree
  weight of RHF determinant in full CI = 0.8644
  CISD: omitted weight = 0.007095, error bound = 22.437 millihartree
  CASSCF: omitted weight = 0.026200, error bound = 77.659 millihartree
  MRCISD: omitted weight = 0.000274, error bound = 1.624 millihartree
  RHF orbital gap = 0.5581 hartree
  (T) energy = -4.476 millihartree; with gap of R_e = -4.019 millihartree
R = 2.0 R_e = 1.92 angstrom: E(full CI) = -75.878879 hartree
  RHF: E = -75.586706 hartree, error = 292.173 millihartree
  CISD: E = -75.825292 hartree, error = 53.587 millihartree
  CCSD: E = -75.869038 hartree, error = 9.841 millihartree
  CCSD(T): E = -75.883920 hartree, error = -5.041 millihartree
  CASSCF: E = -75.811160 hartree, error = 67.719 millihartree
  MRCISD: E = -75.877398 hartree, error = 1.481 millihartree
  weight of RHF determinant in full CI = 0.6227
  CISD: omitted weight = 0.042581, error bound = 64.764 millihartree
  CASSCF: omitted weight = 0.023356, error bound = 68.773 millihartree
  MRCISD: omitted weight = 0.000260, error bound = 1.528 millihartree
  RHF orbital gap = 0.3966 hartree
  (T) energy = -14.882 millihartree; with gap of R_e = -11.677 millihartree
NPE RHF = 155.973 millihartree = 97.87 kcal/mol
NPE CISD = 46.803 millihartree = 29.37 kcal/mol
NPE CCSD = 8.322 millihartree = 5.22 kcal/mol
NPE CCSD(T) = 6.139 millihartree = 3.85 kcal/mol
NPE CASSCF = 13.094 millihartree = 8.22 kcal/mol
NPE MRCISD = 0.118 millihartree = 0.07 kcal/mol
```
